# Threshold Speed for Optical-Phonon Emission by a Conduction Electron: test program

```python
"""
Result under test: in a band E = hbar^2 k^2 / (2 m), an electron can emit a
phonon of energy E_ph only at speeds v >= sqrt(2 E_ph / m).
For m = 0.26 electron masses and E_ph = 63 meV this is near 290 km/s.
Symbols: k wavevector (1/nm), E energy from the band bottom (eV),
masses in electron masses, speeds in km/s.
The other parameters are rough typical values for electrons in silicon and
serve to size the effects that the simple band leaves out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc

# Inputs
mass = 0.26
phonon = 0.063             # eV
mass_long, mass_trans = 0.92, 0.19
alpha = 0.5                # nonparabolicity, 1/eV
temperature = 300.0        # K
density = 1e17             # electrons per cm^3
lifetime = 0.2e-12         # s
soft_phonon = 0.019        # eV

hbar = const.hbar / const.e                              # eV s
h2m = const.hbar**2 / (const.m_e * const.e) * 1e18       # eV nm^2
kT = const.k * temperature / const.e                     # eV
to_kms = 1e-12                                           # nm/s to km/s


def speed_formula(energy, m):
    """Derived formula sqrt(2E/m), evaluated in SI units, in km/s."""
    return np.sqrt(2 * energy * const.e / (m * const.m_e)) / 1e3


def parabolic(k):
    return h2m * k**2 / (2 * mass)


def nonparabolic(k):
    return (np.sqrt(1 + 4 * alpha * parabolic(k)) - 1) / (2 * alpha)


def speed_from_band(band, energy):
    """Find k at the given energy, then take the numerical band slope."""
    k = brentq(lambda q: band(q) - energy, 1e-6, 5.0, xtol=1e-13)
    step = 1e-4
    slope = (band(k + step) - band(k - step)) / (2 * step)
    return k, slope / hbar * to_kms


# Threshold speed: formula against numerical group speed
v_threshold = speed_formula(phonon, mass)
k_threshold, v_numeric = speed_from_band(parabolic, phonon)
assert abs(v_numeric / v_threshold - 1) < 1e-6
k_formula = np.sqrt(2 * mass * phonon / h2m)
assert abs(k_threshold / k_formula - 1) < 1e-8
assert 285 < v_threshold < 295

# Threshold from energy and momentum balance: scan the phonon wavevector
phonon_q = np.linspace(0.0, 2.0, 20001)
first_allowed = None
for v in np.arange(200.0, 400.0, 0.25):
    k_start = mass * const.m_e * v * 1e3 / const.hbar * 1e-9
    mismatch = parabolic(k_start - phonon_q) + phonon - parabolic(k_start)
    if mismatch.min() <= 0 <= mismatch.max():
        first_allowed = v
        break
assert first_allowed is not None
# the scan step is 0.25 km/s
assert abs(first_allowed - v_threshold) < 0.5

# Range of speed from last-digit rounding of the two inputs
v_round_low = speed_formula(phonon - 0.0005, mass + 0.005)
v_round_high = speed_formula(phonon + 0.0005, mass - 0.005)
assert v_round_low < 290 < v_round_high

# Anisotropic valley: count states on a k grid in a thin energy shell
mass_cond = 3 / (1 / mass_long + 2 / mass_trans)
v_long = speed_formula(phonon, mass_long)
v_trans = speed_formula(phonon, mass_trans)
v_rms = speed_formula(phonon, mass_cond)


def ellipsoid(kx, ky, kz):
    return h2m / 2 * ((kx**2 + ky**2) / mass_trans + kz**2 / mass_long)


points = 120
grid = (np.arange(points) + 0.5) / points
kx_max = 1.03 * np.sqrt(2 * mass_trans * phonon / h2m)
kz_max = 1.03 * np.sqrt(2 * mass_long * phonon / h2m)
kx, ky, kz = np.meshgrid(grid * kx_max, grid * kx_max, grid * kz_max,
                         indexing="ij")
shell_energy = ellipsoid(kx, ky, kz)
inside = np.abs(shell_energy / phonon - 1) < 0.02
kx, ky, kz = kx[inside], ky[inside], kz[inside]
d = 1e-4
gx = (ellipsoid(kx + d, ky, kz) - ellipsoid(kx - d, ky, kz)) / (2 * d)
gy = (ellipsoid(kx, ky + d, kz) - ellipsoid(kx, ky - d, kz)) / (2 * d)
gz = (ellipsoid(kx, ky, kz + d) - ellipsoid(kx, ky, kz - d)) / (2 * d)
# rescale each speed to the exact shell energy
shell_speed = np.sqrt((gx**2 + gy**2 + gz**2) * phonon
                      / shell_energy[inside]) / hbar * to_kms
v_rms_counted = np.sqrt(np.mean(shell_speed**2))
# the finite grid limits the average to a few parts in a thousand
assert abs(v_rms_counted / v_rms - 1) < 5e-3
assert abs(shell_speed.min() / v_long - 1) < 5e-3
assert abs(shell_speed.max() / v_trans - 1) < 5e-3

# Nonparabolic band
ae = alpha * phonon
v_nonpar = v_threshold * np.sqrt(1 + ae) / (1 + 2 * ae)
v_nonpar_numeric = speed_from_band(nonparabolic, phonon)[1]
assert abs(v_nonpar_numeric / v_nonpar - 1) < 1e-6

# Thermal electrons and phonons
x = phonon / kT
fraction = erfc(np.sqrt(x)) + 2 * np.sqrt(x / np.pi) * np.exp(-x)
total = quad(lambda e: np.sqrt(e) * np.exp(-e), 0, np.inf)[0]
above = quad(lambda e: np.sqrt(e) * np.exp(-e), x, np.inf)[0]
assert abs(above / total - fraction) < 1e-7
occupation = 1 / np.expm1(x)
levels = np.arange(200)
weights = np.exp(-levels * x)
assert abs((levels * weights).sum() / weights.sum() - occupation) < 1e-12

# Occupation of the band bottom: six valleys, two spins
mass_dos = (mass_long * mass_trans**2) ** (1 / 3)
n_c = 12 * (mass_dos * kT / (2 * np.pi * h2m)) ** 1.5 * 1e21
n_c_numeric = 12e21
for m_axis in (mass_long, mass_trans, mass_trans):
    integral = quad(lambda k: np.exp(-h2m * k**2 / (2 * m_axis * kT)),
                    -10, 10, points=[0.0])[0]
    n_c_numeric *= integral / (2 * np.pi)
assert abs(n_c_numeric / n_c - 1) < 1e-6
bottom_filling = density / n_c
assert bottom_filling < 0.05   # Maxwell statistics is adequate

# Lifetime blur and a softer phonon
width = hbar / lifetime
v_blur_low = speed_formula(phonon - width / 2, mass)
v_blur_high = speed_formula(phonon + width / 2, mass)
v_soft = speed_formula(soft_phonon, mass)

print(f"Effective mass: {mass:.2f} electron masses")
print(f"Electron mass: {const.m_e:.5e} kg")
print(f"Phonon energy: {phonon*1e3:.1f} meV")
print(f"Phonon energy in SI: {phonon*const.e:.4e} J")
print(f"Effective mass in SI: {mass*const.m_e:.4e} kg")
print(f"Speed squared: {(v_threshold*1e3)**2:.4e} m^2/s^2")
print(f"Threshold wavevector: {k_threshold:.4f} 1/nm")
print(f"Threshold speed, formula: {v_threshold:.2f} km/s")
print(f"Threshold speed, formula: {v_threshold*1e5:.3e} cm/s")
print(f"Threshold speed, band slope: {v_numeric:.2f} km/s")
print(f"First allowed speed in scan: {first_allowed:.2f} km/s")
print(f"Rounding range, low: {v_round_low:.1f} km/s")
print(f"Rounding range, high: {v_round_high:.1f} km/s")
print(f"Longitudinal mass: {mass_long:.2f} electron masses")
print(f"Transverse mass: {mass_trans:.2f} electron masses")
print(f"Conductivity mass: {mass_cond:.4f} electron masses")
print(f"Speed along long axis: {v_long:.1f} km/s")
print(f"Speed across long axis: {v_trans:.1f} km/s")
print(f"Rms shell speed, formula: {v_rms:.1f} km/s")
print(f"Rms shell speed, counted: {v_rms_counted:.1f} km/s")
print(f"Nonparabolicity: {alpha:.2f} 1/eV")
print(f"Nonparabolic speed: {v_nonpar:.1f} km/s")
print(f"Nonparabolic change: {100*(v_nonpar/v_threshold-1):.2f} %")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT*1e3:.2f} meV")
print(f"Phonon energy over kT: {x:.3f} (no unit)")
print(f"Electrons above threshold: {100*fraction:.1f} %")
print(f"Phonon occupation: {occupation:.4f} (no unit)")
print(f"Electron density: {density:.1e} 1/cm^3")
print(f"Density-of-states mass: {mass_dos:.4f} electron masses")
print(f"Effective density of states: {n_c:.2e} 1/cm^3")
print(f"Band-bottom occupation: {100*bottom_filling:.2f} %")
print(f"Lifetime: {lifetime*1e12:.2f} ps")
print(f"Lifetime level width: {width*1e3:.2f} meV")
print(f"Blurred threshold, low: {v_blur_low:.1f} km/s")
print(f"Blurred threshold, high: {v_blur_high:.1f} km/s")
print(f"Softer phonon energy: {soft_phonon*1e3:.1f} meV")
print(f"Softer phonon threshold: {v_soft:.1f} km/s")
print("verified")
```

It prints:

```
Effective mass: 0.26 electron masses
Electron mass: 9.10938e-31 kg
Phonon energy: 63.0 meV
Phonon energy in SI: 1.0094e-20 J
Effective mass in SI: 2.3684e-31 kg
Speed squared: 8.5235e+10 m^2/s^2
Threshold wavevector: 0.6557 1/nm
Threshold speed, formula: 291.95 km/s
Threshold speed, formula: 2.920e+07 cm/s
Threshold speed, band slope: 291.95 km/s
First allowed speed in scan: 292.00 km/s
Rounding range, low: 288.0 km/s
Rounding range, high: 296.0 km/s
Longitudinal mass: 0.92 electron masses
Transverse mass: 0.19 electron masses
Conductivity mass: 0.2583 electron masses
Speed along long axis: 155.2 km/s
Speed across long axis: 341.5 km/s
Rms shell speed, formula: 292.9 km/s
Rms shell speed, counted: 292.9 km/s
Nonparabolicity: 0.50 1/eV
Nonparabolic speed: 278.9 km/s
Nonparabolic change: -4.46 %
Temperature: 300 K
Thermal energy kT: 25.85 meV
Phonon energy over kT: 2.437 (no unit)
Electrons above threshold: 18.1 %
Phonon occupation: 0.0958 (no unit)
Electron density: 1.0e+17 1/cm^3
Density-of-states mass: 0.3214 electron masses
Effective density of states: 2.74e+19 1/cm^3
Band-bottom occupation: 0.36 %
Lifetime: 0.20 ps
Lifetime level width: 3.29 meV
Blurred threshold, low: 288.1 km/s
Blurred threshold, high: 295.7 km/s
Softer phonon energy: 19.0 meV
Softer phonon threshold: 160.3 km/s
verified
```
